## The constrained surface as a Legendre transform

A light nucleus of mass $M$ has position $x$ and momentum $p$ along one axis. The Hamiltonian is

$$H=\frac{p^2}{2M}+H_r ,\qquad [H_r,x]=0 ,$$

where $H_r$ contains the electrons, the other coordinates of the light nucleus and all potential energies. The heavy nuclei are clamped. No separation of electronic and nuclear motion is made in Problems 1 to 3. The constrained energy at mean position $R$ is

$$E_c(R)=\min_{\psi}\ \langle\psi|H|\psi\rangle\quad\text{with}\quad \langle\psi|\psi\rangle=1,\ \langle\psi|x|\psi\rangle=R .$$

The multiplier $f$ of the position constraint enters as $\langle H+f(x-R)\rangle$, so a positive $f$ pushes the nucleus towards negative $x$.

Premises: for each $f$ in an open interval $I$ that contains zero, $H+fx$ has a discrete spectrum and a non-degenerate ground state $\psi_f$. Its energies are $\varepsilon_n(f)$, with $\varepsilon\equiv\varepsilon_0$, and its matrix elements are $x_{0n}(f)$. At $f=0$ the energies are written $E_n$.

### Problem 1. The tilted ground state

Find $\varepsilon'(f)$ and $\varepsilon''(f)$, and show that $\varepsilon''(f)<0$.

**Solution.** Change $f$ to $f+\eta$ and treat $\eta x$ as a perturbation. To second order,

$$\varepsilon(f+\eta)=\varepsilon(f)+\eta\,x_{00}(f)-\eta^2\sum_{n\neq0}\frac{|x_{0n}(f)|^2}{\varepsilon_n(f)-\varepsilon(f)}+\dots$$

The coefficients give

$$\varepsilon'(f)=\langle\psi_f|x|\psi_f\rangle,\qquad \varepsilon''(f)=-\chi(f),\qquad \chi(f)=2\sum_{n\ne0}\frac{|x_{0n}(f)|^2}{\varepsilon_n(f)-\varepsilon(f)} .$$

Each term of $\chi$ is non-negative. To show that the sum is positive, use the double commutator. Since $H_r$ and $fx$ commute with $x$,

$$[H+fx,x]=-\frac{i\hbar}{M}p,\qquad [x,[H+fx,x]]=-\frac{i\hbar}{M}[x,p]=\frac{\hbar^2}{M}.$$

Writing out the commutators in the state $\psi_f$ and inserting the complete set of eigenstates gives

$$\langle[x,[H+fx,x]]\rangle=2\sum_n(\varepsilon_n-\varepsilon)|x_{0n}|^2 .$$

The two results combine into the Thomas-Reiche-Kuhn sum rule for the nuclear coordinate,

$$\sum_n(\varepsilon_n-\varepsilon)|x_{0n}|^2=\frac{\hbar^2}{2M}.$$

The right side is positive, so at least one $x_{0n}$ with $n\neq0$ differs from zero. Hence $\chi(f)>0$ and $\varepsilon''(f)<0$.

### Problem 2. From the tilt to the constraint

Let $R$ lie in the range of $\varepsilon'(f)$ for $f\in I$. Show that $E_c$ is the Legendre transform of $\varepsilon$, and find its slope and curvature.

**Solution.** Every normalised $\psi$ with $\langle x\rangle=R$ obeys, for every $f\in I$,

$$\langle H\rangle=\langle H+fx\rangle-fR\ \ge\ \varepsilon(f)-fR .$$

By Problem 1, $\varepsilon'$ decreases strictly, so one value $f(R)$ satisfies $\varepsilon'(f)=R$. The state $\psi_{f(R)}$ fulfils the constraint and turns the inequality into an equality. Therefore

$$E_c(R)=\max_{f\in I}\,[\varepsilon(f)-fR]=\varepsilon(f(R))-f(R)\,R .$$

Differentiate, with $f$ standing for $f(R)$:

$$\frac{dE_c}{dR}=\varepsilon'(f)\frac{df}{dR}-R\frac{df}{dR}-f=-f .$$

Differentiating $\varepsilon'(f(R))=R$ gives $df/dR=1/\varepsilon''=-1/\chi$. Hence

$$\frac{d^2E_c}{dR^2}=\frac{1}{\chi(f(R))}>0 ,$$

and $E_c$ is strictly convex. Its minimum lies where $f=0$. There $R=R_0=\langle\psi_0|x|\psi_0\rangle$ and $E_c(R_0)=E_0$, so the lowest point of the surface is the full ground-state energy, zero-point energy included. The curvature at that point is

$$E_c''(R_0)=\frac1{\chi_0},\qquad \chi_0=2\sum_{n\neq0}\frac{|x_{0n}|^2}{E_n-E_0}.$$

The curvature is the inverse static response: a weak tilt $f$ moves the mean position by $-\chi_0 f$.

### Problem 3. A bound on the frequency

Let $E_1$ be the lowest excited energy that has a non-zero $x_{0n}$, and let $\omega_{10}=(E_1-E_0)/\hbar$. Compare $\omega_{10}$ with the frequency $\Omega=\sqrt{E_c''(R_0)/M}$ read from the surface.

**Solution.** For every state that contributes to $\chi_0$, $E_n-E_0\ge\hbar\omega_{10}$, and so

$$\frac{1}{E_n-E_0}\le\frac{E_n-E_0}{(\hbar\omega_{10})^2}.$$

Insert this in $\chi_0$ and use the sum rule:

$$\chi_0\le\frac{2}{(\hbar\omega_{10})^2}\,\frac{\hbar^2}{2M}=\frac{1}{M\omega_{10}^2}
\quad\Longrightarrow\quad \Omega=\sqrt{\frac{E_c''(R_0)}{M}}\ \ge\ \omega_{10}.$$

Equality requires that all states with non-zero $x_{0n}$, $n\neq0$, share the energy $E_1$. The harmonic oscillator fulfils this, since $x$ connects its ground state to the first excited level alone.

### Problem 4. Two wells and no barrier

A nucleus tunnels between two equivalent wells. Keep the two lowest states $|0\rangle$ and $|1\rangle$, with energies $0$ and $\Delta>0$, and let $x=d\,(|0\rangle\langle1|+|1\rangle\langle0|)$ with $d>0$. The states $(|0\rangle\pm|1\rangle)/\sqrt2$ then sit at $x=\pm d$. Find $E_c(R)$.

**Solution.** The lower eigenvalue of the two-by-two matrix of $H+fx$ is

$$\varepsilon(f)=\frac\Delta2-S,\qquad S=\sqrt{\frac{\Delta^2}{4}+f^2d^2}.$$

Its derivative is $R=-fd^2/S$, so $1-R^2/d^2=\Delta^2/(4S^2)$. The Legendre transform is

$$E_c=\frac\Delta2-S+\frac{f^2d^2}{S}=\frac\Delta2-\frac{\Delta^2}{4S}
=\frac\Delta2\left(1-\sqrt{1-\frac{R^2}{d^2}}\right),\qquad |R|<d .$$

The minimum is at $R=0$, midway between the wells, and the curvature there is $\Delta/(2d^2)$. This equals $1/\chi_0$ with $\chi_0=2d^2/\Delta$. A potential with a barrier at the midpoint thus leads to a constrained surface with a minimum there. The reason is that $R=0$ fixes the mean position and is met by a state spread over both wells. A barrier height cannot be read from $E_c$ in this case.

### Problem 5. One well with weak anharmonicity

Now let the electrons follow the nucleus adiabatically, so that $H=p^2/2M+V(x)$ with a smooth Born-Oppenheimer potential $V$. Consider positions $q$ where $V''(q)>0$ and where $q$ is the sole global minimum of the tilted potential $V(x)+fx$ with $f=-V'(q)$. Let $V$ rise at large $|x|$ fast enough to confine the tilted ground state. Find $E_c$ to first order in $\hbar$, and the zero-point shift of its minimum.

**Solution.** The harmonic expansion about the tilted minimum gives

$$\varepsilon(f)=V(q)+fq+\frac\hbar2\sqrt{\frac{V''(q)}{M}}+O(\hbar^2),\qquad V'(q)=-f .$$

At order $\hbar^0$ the bracket $\varepsilon(f)-fR$ is $V(q)+f(q-R)$. Its derivative with respect to $f$ is $q-R$, because the terms with $dq/df$ cancel. It is therefore stationary at $q=R$, where its value is $V(R)$. The term of order $\hbar$ moves the maximising $f$ by an amount of order $\hbar$. Since the bracket is stationary, that displacement changes its value at order $\hbar^2$. What remains is

$$E_c(R)=V(R)+\frac\hbar2\sqrt{\frac{V''(R)}{M}}+O(\hbar^2).$$

Let $q_0$ be the minimum of $V$, and set $\omega=\sqrt{V''(q_0)/M}$. The condition $E_c'(R_0)=0$ reads

$$V'(R_0)+\frac{\hbar\,V'''(R_0)}{4\sqrt{M\,V''(R_0)}}+O(\hbar^2)=0 .$$

With $V'(R_0)=M\omega^2(R_0-q_0)+\dots$ the shift is

$$R_0-q_0=-\frac{\hbar\,V'''(q_0)}{4M^2\omega^3}+O(\hbar^2).$$

By Problem 2, $R_0$ is the mean position in the ground state, so this is the zero-point shift of the bond. At fixed $V$, $M^2\omega^3=\sqrt M\,V''(q_0)^{3/2}$, and the leading shift scales as $M^{-1/2}$.

### Problem 6. The octahedral site

A hydrogen interstitial sits in an octahedral site of a face-centred cubic metal. As a model with the cubic symmetry of the site, assume

$$V(\mathbf r)=\sum_{i=x,y,z}\left(\tfrac12 k\,r_i^2+\lambda\,r_i^4\right),\qquad k,\lambda>0 .$$

Constrain all three mean coordinates. Locate the minimum of $E_c(\mathbf R)$, and find $\Omega$ and $\omega_{10}$ to first order in $\lambda$.

**Solution.** The tilted Hamiltonian $H+\mathbf f\cdot\mathbf r$ is a sum of three one-dimensional terms. Its ground-state energy is a sum of functions of $f_x$, $f_y$ and $f_z$, and so its Legendre transform is a sum of three copies of one function:

$$E_c(\mathbf R)=e(R_x)+e(R_y)+e(R_z).$$

Inversion symmetry makes $e$ even, and Problem 2 makes it strictly convex. The minimum is therefore at the centre of the site. The zero-point shift vanishes for every mass, and the curvature is the same along all three axes.

For $\lambda=0$, completing the square shows that the tilted ground state along one axis is a Gaussian centred at $R$ with variance $\sigma^2=\hbar/(2M\omega)$, where $\omega=\sqrt{k/M}$. Its constrained energy is $\tfrac12kR^2+\tfrac12\hbar\omega$. To first order in $\lambda$, $\varepsilon(f)$ changes by the mean of $\lambda x^4$ in this Gaussian. By the stationarity argument of Problem 5, $e(R)$ changes by the same amount:

$$e(R)=\tfrac12kR^2+\tfrac12\hbar\omega+\lambda\left(R^4+6\sigma^2R^2+3\sigma^4\right)+O(\lambda^2).$$

The curvature at the centre is

$$e''(0)=k+12\lambda\sigma^2=k+\frac{6\lambda\hbar}{M\omega},$$

which agrees with the formula of Problem 5 for $V''''=24\lambda$. The frequency of the surface is

$$\Omega=\omega\sqrt{1+\frac{6\lambda\hbar}{M^2\omega^3}},\qquad
\hbar\Omega=\hbar\omega+12\lambda\sigma^4+O(\lambda^2).$$

For the excitation energy, the mean of $x^4$ is $3\sigma^4$ in the oscillator ground state and $15\sigma^4$ in the first excited state. Hence

$$\hbar\omega_{10}=\hbar\omega+12\lambda\sigma^4+O(\lambda^2).$$

The bound of Problem 3 is thus met with equality to first order in $\lambda$.

### Problem 7. Hydrogen and deuterium in a palladium contact layer

Apply the results to a model of hydrogen in an octahedral site of a palladium contact layer. The assumed parameters are $k=$ 1 eV/Å$^2$ and $\lambda=$ 0.2 eV/Å$^4$. The masses are 1.00783 amu for H and 2.0141 amu for D.

(a) Compare $\hbar\Omega$ with $\hbar\omega_{10}$ in the symmetric site.

(b) A site beside an interface lacks inversion symmetry. Model this by adding $g\,x^3$, with an assumed $g=$ 0.2 eV/Å$^3$ and $x$ along the interface normal. Find the zero-point shift for both isotopes.

**Solution.** (a) With $\ell=\sqrt{\hbar/(M\omega)}$ and $x=\ell s$, the Hamiltonian along one axis in units of $\hbar\omega$ is

$$h=-\frac12\frac{d^2}{ds^2}+\frac{s^2}{2}+\gamma_4 s^4,\qquad \gamma_4=\frac{\lambda\ell^4}{\hbar\omega}.$$

Its matrix in sinc functions, spaced by 0.3 on $|s|\le6$, is diagonalised numerically. The first two eigenvalues give $\omega_{10}$. The change of the lowest eigenvalue under a tilt $\eta s$ with $\eta=$ 0.005 gives $\chi_0$, and from it $\Omega=1/\sqrt{M\chi_0}$. All energies in the table are in meV.

| Isotope | $\hbar\omega$ | $\hbar\Omega$, formula of Problem 6 | $\hbar\Omega$, from $\chi_0$ | $\hbar\omega_{10}$ |
|---|---|---|---|---|
| H | 64.403 | 66.845 | 66.728 | 66.724 |
| D | 45.557 | 46.786 | 46.742 | 46.741 |

For both isotopes the frequency from $\chi_0$ lies above $\omega_{10}$, as Problem 3 demands. The formula of Problem 6 differs from the value obtained from $\chi_0$ at order $\lambda^2$.

(b) The potential along $x$ is now $V=\tfrac12kx^2+gx^3+\lambda x^4$, with $V''=k+6gx+12\lambda x^2$. This is positive for all $x$ if $g^2<4\lambda k/3$, which the assumed values satisfy. The classical minimum is then unique and stays at $q_0=0$. With $V'''(0)=6g$, Problem 5 gives

$$R_0=-\frac{3\hbar g}{2M^2\omega^3}+O(\hbar^2).$$

For comparison, the term $\gamma_3s^3$ with $\gamma_3=g\ell^3/(\hbar\omega)$ is added to $h$. The slope of its lowest eigenvalue with respect to the tilt gives $R_0/\ell$, by Problem 1.

| Isotope | $R_0$, leading term (Å) | $R_0$, diagonalisation (Å) |
|---|---|---|
| H | −0.0193 | −0.0175 |
| D | −0.0137 | −0.0127 |

The shift is negative: the nucleus moves away from the side on which the cubic term steepens the wall. The leading term for H exceeds that for D in magnitude by the factor $\sqrt{M_D/M_H}=$ 1.41. In this model the classical position is the same for both isotopes, and the minimum of $E_c$ separates them by 0.00476 Å according to the diagonalisation. The constrained surface therefore carries the isotope dependence of the mean position, which the mass-independent surface $V$ lacks.